# Appendix A. Symmetry species and tensor splitting of low-$J$ spherical-top levels

## A.1 Conventions and result

Consider an octahedral XY$_6$ rotor in a nondegenerate, totally symmetric vibrational state, free of external fields and with nuclear spin left out. The molecule-fixed axes $x,y,z$ lie along the three fourfold axes. The molecule-fixed components of the angular momentum obey commutation rules of reversed sign. We write $J_x,J_y,J_z$ for their negatives, in units of $\hbar$, so that $[J_x,J_y]=iJ_z$ and cyclically. The quantum number $J$ is an integer, $X=J(J+1)$, and $k$ is the eigenvalue of $J_z$. The space-fixed projection is held fixed, so a level contains $2J+1$ states.

The effective Hamiltonian, with constants in frequency units, is

$$
\frac{H}{h}=B\,\mathbf J^2-D_s(\mathbf J^2)^2-D_t\,\Omega, \tag{A1}
$$

$$
\Omega=10S-6(\mathbf J^2)^2+2\mathbf J^2,\qquad S=J_x^4+J_y^4+J_z^4 .
$$

It is even in each component, so the sign reversal leaves it unchanged. Equation (A1) fixes the sign and normalisation of $D_t$. If $s$ and $\omega$ are corresponding eigenvalues of $S$ and $\Omega$, the tensor shift from $BX-D_sX^2$ is

$$
\Delta=-D_t\,\omega=D_t\,(6X^2-2X-10s). \tag{A2}
$$

The 24 rotations of the group $O$ permute $J_x,J_y,J_z$ up to signs and therefore commute with $\Omega$. The group has five irreducible representations, or species. $A_1$ is the trivial one, and $A_2$ equals $-1$ on the fourfold rotations and $+1$ on the threefold ones. $E$ is carried by the pair $x^2-y^2,\ 2z^2-x^2-y^2$, while $F_1$ is carried by $x,y,z$, and $F_2=A_2\otimes F_1$.

Each of the two routes below yields the following result.

| $J$ | Species in $O$ | Shifts $\Delta/D_t$ |
|---|---|---|
| 2 | $E+F_2$ | -36 ($E$), +24 ($F_2$) |
| 3 | $A_2+F_1+F_2$ | +360 ($A_2$), +60 ($F_2$), -180 ($F_1$) |

Each also gives $A_1+E+F_1+F_2$ for $J=4$.

The splitting is traceless for every $J$. The operators $J_x^4,J_y^4,J_z^4$ are related by rotations and have equal traces, so

$$
\operatorname{Tr}S=3\sum_{k=-J}^{J}k^4=\tfrac15X(2J+1)(3X-1),
$$

$$
\operatorname{Tr}\Omega=(2J+1)\left[2X(3X-1)-6X^2+2X\right]=0. \tag{A3}
$$

## A.2 Route I: characters and Cartesian polynomials

### Species

A rotation through $\phi$ about any axis has the eigenvalues $e^{-ik\phi}$, $k=-J,\dots,J$, within a level. Their geometric sum is the character

$$
\chi_J(\phi)=\sum_{k=-J}^{J}e^{-ik\phi}=\frac{\sin[(J+\frac12)\phi]}{\sin(\phi/2)}, \tag{A4}
$$

with the limit $2J+1$ at $\phi=0$. The classes of $O$ are the identity $I$, eight threefold rotations, three half turns about the coordinate axes, six quarter turns, and six half turns about the diagonals between two coordinate axes. The table lists the irreducible characters, followed by the values of (A4).

| | $I$ | $8C_3$ | $3C_2$ | $6C_4$ | $6C_2'$ |
|---|---|---|---|---|---|
| $\phi$ | 0 | $2\pi/3$ | $\pi$ | $\pi/2$ | $\pi$ |
| $A_1$ | 1 | 1 | 1 | 1 | 1 |
| $A_2$ | 1 | 1 | 1 | −1 | −1 |
| $E$ | 2 | −1 | 2 | 0 | 0 |
| $F_1$ | 3 | 0 | −1 | 1 | −1 |
| $F_2$ | 3 | 0 | −1 | −1 | 1 |
| $\chi_2$ | 5 | −1 | 1 | −1 | 1 |
| $\chi_3$ | 7 | 1 | −1 | −1 | −1 |
| $\chi_4$ | 9 | 0 | 1 | 1 | 1 |

By character orthogonality, species $\Gamma$ occurs

$$
n_\Gamma=\frac1{24}\sum_C N_C\,\chi_\Gamma(C)\,\chi_J(C) \tag{A5}
$$

times, where $N_C$ is the size of class $C$. For $J=3$, for example, $24n_{A_2}=7+8-3+6+6=24$. In the order $A_1,A_2,E,F_1,F_2$ the multiplicities are $(0,0,1,0,1)$ for $J=2$, $(0,1,0,1,1)$ for $J=3$ and $(1,0,1,1,1)$ for $J=4$. These are the three stated reductions.

### Shifts

No species is repeated in these levels. By Schur's lemma $S$ is then a constant on each species, and one function of that species determines the constant.

All irreducible angular-momentum representations of dimension $2J+1$ are equivalent. We may therefore use the homogeneous polynomials of degree $J$ that satisfy Laplace's equation, with $J_z$ represented by $L_z=-i(x\partial_y-y\partial_x)$ and cyclically.

For $J=2$, the pair containing $x^2-y^2$ carries $E$, and the invariant triple $xy,yz,zx$ carries $F_2$. For $J=3$, the function $xyz$ spans an invariant line, which must be $A_2$. The functions

$$
f=z(x^2-y^2),\qquad g=z(2z^2-3x^2-3y^2)
$$

each span an invariant triple with their two cyclic partners. A quarter turn about $z$ exchanges the two partners up to sign, and sends $f$ to $-f$ and $g$ to $g$. The $C_4$ characters are thus $-1$ and $+1$, so $f$ belongs to $F_2$ and $g$ to $F_1$.

Let $L$ be the component along one axis and $u,v$ the two transverse coordinates. The operator $L^4$ multiplies the real and imaginary parts of $(u+iv)^m$ by $m^4$. It treats $u^2+v^2$ and the axial coordinate as constants. The decompositions

$$
\begin{aligned}
u^2&=\tfrac12(u^2-v^2)+\tfrac12(u^2+v^2),\\
u^3&=\tfrac14(u^3-3uv^2)+\tfrac34u(u^2+v^2),\\
u^2v&=\tfrac14(3u^2v-v^3)+\tfrac14v(u^2+v^2)
\end{aligned}
$$

then give

$$
\begin{gathered}
L^4u=u,\qquad L^4(uv)=16uv,\qquad L^4u^2=8(u^2-v^2),\\
L^4u^3=21u^3-60uv^2,\qquad L^4(u^2v)=61u^2v-20v^3,
\end{gathered} \tag{A6}
$$

and the same rules with $u$ and $v$ exchanged. Adding the contributions of the $x$, $y$ and $z$ axes, in that order, we find

$$
\begin{aligned}
S(x^2-y^2)&=-8(y^2-z^2)+8(x^2-z^2)+16(x^2-y^2)=24(x^2-y^2),\\
S(xy)&=(1+1+16)\,xy=18\,xy,\\
S(xyz)&=(16+16+16)\,xyz=48\,xyz,\\
Sf&=(x^2z-61y^2z+20z^3)+(61x^2z-20z^3-y^2z)+16f=78f,\\
Sg&=(102z^3-303y^2z-3x^2z)+(102z^3-303x^2z-3y^2z)+0=102g.
\end{aligned}
$$

The constant $6X^2-2X$ in (A2) is 204 for $J=2$ and 840 for $J=3$. Subtracting $10s$ gives the shifts.

| $J$ | Species | Function | $s$ | $\Delta/D_t$ |
|---|---|---|---|---|
| 2 | $E$ | $x^2-y^2$ | 24 | -36 |
| 2 | $F_2$ | $xy$ | 18 | +24 |
| 3 | $A_2$ | $xyz$ | 48 | +360 |
| 3 | $F_2$ | $f$ | 78 | +60 |
| 3 | $F_1$ | $g$ | 102 | -180 |

Weighted by the dimensions of the species, they satisfy $2\Delta_E+3\Delta_{F_2}=0$ for $J=2$ and $\Delta_{A_2}+3\Delta_{F_2}+3\Delta_{F_1}=0$ for $J=3$, as (A3) requires.

## A.3 Route II: ladder operators and diagonalisation

### Matrix elements

Take the basis $\lvert k\rangle$ at fixed $J$, with $J_\pm=J_x\pm iJ_y$ and the Condon–Shortley phases

$$
J_\pm\lvert k\rangle=\sqrt{X-k(k\pm1)}\;\lvert k\pm1\rangle .
$$

Define $P=J_x^2+J_y^2=\mathbf J^2-J_z^2$ and $Q=J_x^2-J_y^2=\tfrac12(J_+^2+J_-^2)$. In the sum of the squares of $\tfrac12(P+Q)$ and $\tfrac12(P-Q)$ the cross terms cancel, leaving $J_x^4+J_y^4=\tfrac12(P^2+Q^2)$. Hence

$$
S=J_z^4+\tfrac12P^2+\tfrac18(J_-^2J_+^2+J_+^2J_-^2)+\tfrac18(J_+^4+J_-^4). \tag{A7}
$$

The mixed products are diagonal. With $p=X-k^2$, their sum has the value

$$
(p-k)(p-3k-2)+(p+k)(p+3k-2)=2p^2-4p+6k^2 .
$$

The diagonal element of $S$ is therefore $k^4+\tfrac34p^2-\tfrac12p+\tfrac34k^2$, and the last term of (A7) changes $k$ by four. The real symmetric matrix of $\Omega$ has the elements

$$
d_k=\langle k\rvert\Omega\lvert k\rangle=\tfrac12\left[35k^4-(30X-25)k^2+3X^2-6X\right], \tag{A8}
$$

$$
b_k=\langle k+4\rvert\Omega\lvert k\rangle=\tfrac54\prod_{n=0}^{3}\sqrt{X-(k+n)(k+n+1)}. \tag{A9}
$$

They obey $d_{-k}=d_k$ and $b_{-k-4}=b_k$, so the following values determine the three matrices.

| Element | $J=2$ | $J=3$ | $J=4$ |
|---|---|---|---|
| $d_0$ | 36 | 180 | 540 |
| $d_1$ | -24 | 30 | 270 |
| $d_2$ | 6 | -210 | -330 |
| $d_3$ | | 90 | -630 |
| $d_4$ | | | 420 |
| $b_{-2}$ | 30 | 150 | 450 |
| $b_{-1}$ | | 30 $\sqrt{15}$ | 150 $\sqrt7$ |
| $b_0$ | | | 30 $\sqrt{70}$ |

In each column $d_0+2\sum_{k>0}d_k=0$, which reproduces the vanishing trace.

### Eigenvalues

The matrix separates according to $k$ modulo 4. Each block thus has a definite eigenvalue $(-i)^k$ of the quarter turn $C_4=\exp(-i\pi J_z/2)$. For even $k>0$ introduce $\lvert k^\pm\rangle=(\lvert k\rangle\pm\lvert -k\rangle)/\sqrt2$. Then $\lvert2^\pm\rangle$ are eigenvectors with $\omega=d_2\pm b_{-2}$, and $\lvert4^-\rangle$ is one with $\omega=d_4$. The remaining blocks are

$$
\begin{pmatrix}d_0&\sqrt2\,b_0\\ \sqrt2\,b_0&d_4\end{pmatrix}\ \text{on }\lvert0\rangle,\lvert4^+\rangle,
\qquad
\begin{pmatrix}d_1&b_{-1}\\ b_{-1}&d_3\end{pmatrix}\ \text{on }\lvert-1\rangle,\lvert3\rangle,
$$

together with a copy of the second on $\lvert1\rangle,\lvert-3\rangle$. States with $\lvert k\rvert>J$ are omitted. A block with diagonal elements $a,a'$ and off-diagonal element $b$ has the eigenvalues

$$
\omega=\tfrac12(a+a')\pm\sqrt{\tfrac14(a-a')^2+b^2}.
$$

The complete spectra of $\Omega$ follow.

| Block | $C_4$ | $J=2$ | $J=3$ | $J=4$ |
|---|---|---|---|---|
| $\lvert0\rangle,\lvert4^+\rangle$ | $1$ | 36 | 180 | 840, 120 |
| $\lvert4^-\rangle$ | $1$ | | | 420 |
| $\lvert2^+\rangle$ | $-1$ | 36 | -60 | 120 |
| $\lvert2^-\rangle$ | $-1$ | -24 | -360 | -780 |
| $\lvert-1\rangle,\lvert3\rangle$ | $i$ | -24 | 180, -60 | 420, -780 |
| $\lvert1\rangle,\lvert-3\rangle$ | $-i$ | -24 | 180, -60 | 420, -780 |

### Species

Each eigenspace of $\Omega$ is invariant under $O$ and is therefore a sum of species. From the definitions in Section A.1, the eigenvalues of $C_4$ are $\{1\}$ on $A_1$, $\{-1\}$ on $A_2$, $\{1,-1\}$ on $E$, $\{1,i,-i\}$ on $F_1$ and $\{-1,i,-i\}$ on $F_2$.

A nondegenerate state is thus $A_1$ or $A_2$ according to its $C_4$ eigenvalue. A three-dimensional eigenspace containing $\pm i$ is $F_1$ if its third eigenvalue is $1$, and $F_2$ if it is $-1$.

A two-dimensional eigenspace with $\{1,-1\}$ could be $E$ or $A_1+A_2$. On $A_1+A_2$ a threefold rotation acts as the identity. Since it also permutes $J_x^2,J_y^2,J_z^2$ cyclically, every state of such a space has $\langle J_z^2\rangle=X/3$. Both two-dimensional eigenspaces in the table contain $\lvert2^+\rangle$, for which $\langle J_z^2\rangle=4$, whereas $X/3$ is $2$ for $J=2$ and $20/3$ for $J=4$. Both are therefore $E$.

Collecting equal eigenvalues and using $\Delta/D_t=-\omega$ gives:

- $J=2$: $E$ at -36 and $F_2$ at +24.
- $J=3$: $A_2$ at +360, $F_2$ at +60 and $F_1$ at -180.
- $J=4$: $A_1$ at -840, $F_1$ at -420, $E$ at -120 and $F_2$ at +780.

The species, and the shifts for $J=2$ and $3$, agree with Route I. The shifts for $J=4$ come from the same diagonalisation.

## A.4 A model jet

Take this rotor as a model of the process gas SF$_6$ in a supersonic jet, with an assumed $D_t$ of 5 Hz and an assumed rotational temperature $T$ of 10 K. The following numbers belong to the model.

For $J=2$, the $F_2$ sublevel lies 300 Hz above $E$. For $J=3$, the ascending order is $F_1,F_2,A_2$, with intervals of 1.20 kHz and 1.50 kHz. Their ratio, $4:5$, is independent of $D_t$. The $J=4$ pattern has the total width $W$ = 8.10 kHz.

An absorption line starting from one of these sublevels receives the lower-state contribution $-\Delta$ to its frequency. The Boltzmann factors at the two ends of the widest pattern, $J=4$, differ by the fraction $1-\exp(-hW/k_BT)$ = 3.89 × 10⁻⁸.

## A.5 What each route assumes

**Both routes** use integer $J$, the angular-momentum algebra, axes along the fourfold directions, and the species definitions of Section A.1. Their shifts rest on the quartic Hamiltonian (A1), with no external field and no nuclear-spin terms. The trace counts each of the $2J+1$ rotational states once. Because $\Omega$ commutes with $\mathbf J^2$, neither route requires an expansion in $D_t/B$. Reversing the sign of $D_t$ inverts each pattern and leaves the species attached to the same eigenvectors.

**Route I** assumes the character table of $O$ and character orthogonality. Its count of species does not use the form of $\Omega$, so it holds for any Hamiltonian that commutes with $\mathbf J^2$ and with $O$. Its shifts use in addition the equivalence of the polynomial representation to the rotor states, Schur's lemma, and the single occurrence of each species. The last premise holds for $J=2,3,4$. For $J=5$, (A4) gives the characters $(11,-1,-1,1,-1)$ and (A5) gives $n_{F_1}=2$, so the two $F_1$ shifts require a $2\times2$ matrix.

**Route II** assumes the explicit operator $\Omega$ and the ladder matrix elements. A different choice of basis phases is a unitary transformation and leaves the eigenvalues unchanged. These eigenvalues are obtained without characters and without any premise about multiplicities. The labels require the list of five species, their $C_4$ eigenvalues, and the action of a threefold rotation. The labelling also uses the fact, established by the diagonalisation for $J=2,3,4$, that no eigenspace has more than three dimensions.